# Logarithmic Time Dependence of a Glass's Low-Temperature Specific Heat

Anyone who converts a low-temperature specific heat of a glass into a density of tunnelling states must decide which measurement time to put into the calculation. The choice matters: for the rough chalcogenide-glass parameters used below, at 0.1 K, the same density of states, with no lower cutoff in the tunnel splitting, gives a tunnelling contribution to the specific heat 2.6 times larger at 100 s than at 100 µs (2.5 times with the Debye phonons included). The theorem below gives the time dependence, including the constant beside the logarithm.

## Model and conventions

A tunnelling system is an atom or group of atoms with two nearby potential wells. Its asymmetry is $\Delta\ge 0$ and its tunnel splitting is $\Delta_0=We^{-\lambda}$, with $W$ a fixed energy. In the basis of the two wells

$$H=\tfrac12(\Delta\sigma_z+\Delta_0\sigma_x),\qquad E=\sqrt{\Delta^2+\Delta_0^2},$$

where $E$ is the level splitting. The assumptions are these.

1. Systems are distributed uniformly in $\Delta$ and $\lambda$. Since $|d\lambda|=d\Delta_0/\Delta_0$, their density per volume is $\bar P\,d\Delta\,d\Delta_0/\Delta_0$. Each system is counted once, by the magnitude of its asymmetry. The distribution extends well above $kT$ and, at first, has no lower cutoff in $\Delta_0$.
2. A strain $e$ adds the weak coupling $\gamma e\sigma_z$. Phonons have $\omega=vq$, with one longitudinal and two transverse branches; angular factors are absorbed in $\gamma_l$ and $\gamma_t$.
3. Only one-phonon transitions occur, and the systems are independent of one another.
4. At time zero the phonon temperature is stepped from $T$ to $T+\delta T$ and held there. $C(T,t)$ is the heat taken up per volume by the tunnelling systems until time $t$, divided by $\delta T$, for $\delta T\to0$. The phonons' own heat is separate.

Let $y=E/2kT$, let $\gamma_E=0.577$ be Euler's constant, and define

$$\langle f\rangle=\frac{12}{\pi^2}\int_0^\infty y^2\,\mathrm{sech}^2y\,f(y)\,dy,\qquad \frac1{\tau_T}=K(2kT)^3,$$

$$K=\frac{1}{2\pi\rho\hbar^4}\left(\frac{\gamma_l^2}{v_l^5}+\frac{2\gamma_t^2}{v_t^5}\right).$$

**Theorem.** Under these assumptions, for $t\gg\tau_T$,

$$C(T,t)=\frac{\pi^2}{12}\bar Pk^2T\,B,\qquad B=\ln\frac{4t}{\tau_T}+\gamma_E+L+O(\tau_T/t),$$

where $L=\langle\ln(y^3\coth y)\rangle=1.258$ by numerical quadrature.

## Lemma 1: the relaxation rate

*A system relaxes at the rate $1/\tau=r/\tau_{\min}$, with $r=(\Delta_0/E)^2$ and $1/\tau_{\min}=KE^3\coth y$.*

**Proof.** Write $\Delta=E\cos\varphi$ and $\Delta_0=E\sin\varphi$. The Hamiltonian is $E/2$ times a Pauli matrix along a direction tilted by $\varphi$ from $z$. In its eigenbasis $\sigma_z$ has diagonal elements $\pm\cos\varphi$ and off-diagonal elements of size $\sin\varphi=\Delta_0/E$. The latter cause transitions.

A phonon mode in volume $V$ has displacement amplitude $\sqrt{\hbar/2\rho V\omega}$. The gradient multiplies it by $q$, so the squared strain amplitude is $\hbar q^2/2\rho V\omega$. With phonon occupation $N$, the golden rule gives the emission rate into one branch,

$$\Gamma_{\rm em}=\frac{2\pi}{\hbar}\sum_q\gamma^2r\,\frac{\hbar q^2}{2\rho V\omega}(N+1)\,\delta(E-\hbar\omega).$$

Replace the sum by $V\int\omega^2d\omega/(2\pi^2v^3)$ and use $q^2/\omega=\omega/v^2$. The delta function contributes $1/\hbar$, so

$$\Gamma_{\rm em}=\frac{2\pi}{\hbar}\,\gamma^2r\,\frac{\hbar\omega}{2\rho v^2}\,\frac{\omega^2}{2\pi^2v^3}\,\frac{N+1}{\hbar}
=\frac{\gamma^2rE^3}{2\pi\rho\hbar^4v^5}(N+1),$$

with $\omega=E/\hbar$ in the last form. Absorption has $N$ in place of $N+1$. If $p$ is the occupation of the upper level,

$$\dot p=\Gamma_{\rm abs}(1-p)-\Gamma_{\rm em}p=-(\Gamma_{\rm abs}+\Gamma_{\rm em})(p-p_{\rm eq}).$$

The relaxation rate is therefore the sum of both rates. It contains $2N+1=\coth(E/2kT)$, and summing over branches gives $K$. ∎

Nearly symmetric systems, with $r$ near 1, are the fastest at given $E$. Small $\Delta_0$ makes a system slow without removing its heat capacity.

## Lemma 2: heat taken up by one system

*After the temperature step a system takes up $k\,y^2\mathrm{sech}^2y\,(1-e^{-t/\tau})$ per kelvin.*

**Proof.** The equilibrium occupation is $p_{\rm eq}=1/(e^{2y}+1)$. To first order in $\delta T$ the rate equation gives

$$p(t)-p(0)=\delta T\,\frac{dp_{\rm eq}}{dT}\,(1-e^{-t/\tau}).$$

The change of $\tau$ with temperature multiplies a deviation already of order $\delta T$, so it enters at second order. Since $dy/dT=-y/T$,

$$E\frac{dp_{\rm eq}}{dT}=2kTy\cdot\frac{2e^{2y}}{(e^{2y}+1)^2}\cdot\frac yT=k\,y^2\,\mathrm{sech}^2y,$$

because $e^{2y}/(e^{2y}+1)^2=1/(4\cosh^2y)$. ∎

## Lemma 3: sum over relaxation times

*At fixed $E$ the density in $E$ and $r$ is $\bar P/(2r\sqrt{1-r})$. With $x=t/\tau_{\min}$, the effective number of responding systems per energy and volume is $\bar PF(x)$, where*

$$F(x)=\int_0^1\frac{1-e^{-rx}}{2r\sqrt{1-r}}\,dr
=\tfrac12(\ln4x+\gamma_E)-\frac1{4x}+O(x^{-2}).$$

**Proof.** In the polar variables of Lemma 1, $d\Delta\,d\Delta_0=E\,dE\,d\varphi$, so the density is $\bar P\,dE\,d\varphi/\sin\varphi$ with $0<\varphi\le\pi/2$. From $r=\sin^2\varphi$ follows $dr=2\sin\varphi\cos\varphi\,d\varphi$, hence $d\varphi/\sin\varphi=dr/(2r\sqrt{1-r})$. Lemma 2 supplies the factor $1-e^{-rx}$.

For large $x$ split

$$\frac1{r\sqrt{1-r}}=\frac1r+g(r),\qquad g(r)=\frac1r\left(\frac1{\sqrt{1-r}}-1\right).$$

With $z=rx$, the first part is, after integration by parts,

$$\frac12\int_0^x\frac{1-e^{-z}}z\,dz
=\frac12\left[(1-e^{-x})\ln x-\int_0^xe^{-z}\ln z\,dz\right].$$

Because $\int_0^\infty e^{-z}\ln z\,dz=-\gamma_E$, this is $\frac12(\ln x+\gamma_E)$ up to exponentially small terms.

In the second part, the term without the exponential follows from $u=\sqrt{1-r}$:

$$\frac12\int_0^1g\,dr=\frac12\int_0^1\frac{2(1-u)}{1-u^2}\,du=\int_0^1\frac{du}{1+u}=\ln2.$$

The remaining term is $-\frac12\int_0^1e^{-rx}g(r)\,dr$. It is dominated by small $r$, where $g(0)=\frac12$, and equals $-1/(4x)+O(x^{-2})$. Adding the parts and using $\ln2=\frac12\ln4$ proves the result. ∎

The logarithm comes from the factor $1/r$: equal ranges of $\ln\tau$ contain equal numbers of slow systems, and each further decade of waiting admits another equal group.

## Proof of the theorem

Lemmas 2 and 3, with $dE=2kT\,dy$, give

$$C=2\bar Pk^2T\int_0^\infty y^2\,\mathrm{sech}^2y\;F\!\left(\frac t{\tau_T}y^3\coth y\right)dy.$$

The argument follows from $1/\tau_{\min}=K(2kT)^3y^3\coth y$. The weight is integrated through $\mathrm{sech}^2y=4\sum_{n\ge1}(-1)^{n+1}ne^{-2ny}$ and $\int_0^\infty y^2e^{-2ny}dy=1/(4n^3)$:

$$\int_0^\infty y^2\,\mathrm{sech}^2y\,dy=\sum_{n\ge1}\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}{12}.$$

Inserting the large-$x$ form of $F$, the factor 2 cancels its $\frac12$, and

$$B=\ln\frac{4t}{\tau_T}+\gamma_E+L-\frac{\tau_T}{2t}\left\langle\frac{\tanh y}{y^3}\right\rangle+\cdots.$$

The large-$x$ form fails at low energy, where $x\simeq(t/\tau_T)y^2$ is not large. This region has width $y\sim(\tau_T/t)^{1/2}$ and weight $y^2$, so it changes $B$ by at most order $(\tau_T/t)^{3/2}$, less than the correction shown. (Numerically the next term falls faster still, as $(\tau_T/t)^2$.) ∎

## Remarks on limits

**A sharp cut.** Suppose a system counts fully when $\tau<t$ and not at all otherwise. Then $r$ runs from $1/x$ to 1, and the substitution $u=\sqrt{1-r}$ gives

$$\int_0^{\sqrt{1-1/x}}\frac{du}{1-u^2}=\ln\!\left(\sqrt x+\sqrt{x-1}\right)\simeq\tfrac12\ln4x.$$

The slope in $\ln t$ is unchanged, but $\gamma_E$ is missing from $B$.

**Short times.** For small $x$, $F(x)\simeq x\int_0^1dr/(2\sqrt{1-r})=x$. The next term, $-x^2/3$, lowers $C$ by the fraction $14\,t/\tau_T$ after the thermal average, because the fast systems at $E$ of several $kT$ dominate. For $t\ll\tau_T/14$ the specific heat therefore grows linearly in $t$ and, at fixed $t$, as $T^4$: one power comes from the prefactor and three from $1/\tau_T$. At $t=0.1\,\tau_T$ it is only about half the linear value, and the temperature exponent is near 3. The rate equation itself still requires $t\gg\hbar/kT$.

**Temperature dependence.** At fixed $t\gg\tau_T$, $B$ contains $3\ln T$, so

$$\frac{\partial\ln C}{\partial\ln T}=1+\frac3B.$$

Thus $C$ rises faster than linearly, although the density of states is uniform in $\Delta$. The excess $3/B$ is small only when $B$ is large: in the example below the exponent is 1.36 at 100 µs and 1.14 at 100 s.

**The end of the logarithm.** Let the distribution stop at $\Delta_{0,\min}\ll kT$. As $t\to\infty$ every remaining system responds, and $F$ is replaced by

$$\int_{r_m}^1\frac{dr}{2r\sqrt{1-r}}=\ln\frac{1+\sqrt{1-r_m}}{\sqrt{r_m}}\simeq\ln\frac{2E}{\Delta_{0,\min}},\qquad r_m=\left(\frac{\Delta_{0,\min}}E\right)^2.$$

Since $2E=4kTy$, the specific heat saturates at

$$C_\infty=\frac{\pi^2}6\bar Pk^2T\left[\ln\frac{4kT}{\Delta_{0,\min}}+\langle\ln y\rangle\right],\qquad\langle\ln y\rangle=0.353.$$

The theorem then holds only for times well below the longest relaxation time at $E\sim kT$.

## Proposition: a heat pulse

A pulse into an insulated sample fixes the energy per volume $Q$, not the temperature. Let $S(t)=C_{\rm ph}+C(T,t)$ include the phonon heat capacity, and let $\theta(t)$ be the temperature rise. The pulse is taken small enough for linear response, $\theta\ll T$, and the phonon temperature is taken uniform over the sample.

*If $S$ is locally linear in $\ln t$ and $\varepsilon=d\ln S/d\ln t$ is small, then $Q/\theta(t)\simeq S(t)(1+\pi^2\varepsilon^2/6)$.*

**Proof.** Superposing small temperature steps gives $Q=\int_{0^-}^tS(t-t')\,d\theta(t')$. For Laplace transforms this reads $\tilde\theta=Q/[s\,c(s)]$ with $c=s\tilde S$. Since $s\int_0^\infty e^{-st'}\ln t'\,dt'=-\ln s-\gamma_E$,

$$c(s)=S(t)(1-\varepsilon z),\qquad z=\ln(st)+\gamma_E,$$

and $1/c=(1+\varepsilon z+\varepsilon^2z^2+\cdots)/S(t)$. The inverse transform of $s^{\mu-1}$ is $t^{-\mu}/\Gamma(1-\mu)$, so that of $e^{\mu z}/s$, taken at time $t$, is

$$\frac{e^{\mu\gamma_E}}{\Gamma(1-\mu)}=1-\frac{\pi^2}{12}\mu^2+\cdots.$$

Comparing powers of $\mu$, $z/s$ gives zero and $z^2/s$ gives $-\pi^2/6$. Hence $\theta=(Q/S)(1-\pi^2\varepsilon^2/6)$, whose inverse is the claim. ∎

## Worked example

Take $T=0.1$ K, $\rho=3.2$ g/cm³, sound speeds 2.7 km/s (longitudinal) and 1.5 km/s (transverse), couplings 0.25 and 0.17 eV, and $\bar P=3\times10^{20}$ eV⁻¹cm⁻³. These are rough, rounded values in the regime of As₂S₃ glass.

Here $2kT=17.2$ µeV, and the definition of $K$ gives $\tau_T=0.572$ µs. The slope per unit of $\ln t$ and per mass is

$$\frac{\pi^2}{12}\frac{\bar Pk^2T}\rho=9.17\ \text{nJ/(g K)},$$

or 21.1 nJ/(g K) per decade. At 1 s,

$$B=\ln\frac{4}{0.572\times10^{-6}}+0.577+1.258=17.60,$$

and $C/\rho=9.17\times17.60=161$ nJ/(g K). The table compares the theorem with a direct numerical sum of Lemma 2 over a grid in $\Delta$ and $\ln\Delta_0$. All specific heats are in nJ/(g K).

| Time | Direct sum | Theorem | Sharp cut |
|---|---:|---:|---:|
| 100 µs | 76.90 | 76.93 | 71.6 |
| 10 ms | 119.2 | 119.2 | 113.9 |
| 1 s | 161.4 | 161.4 | 156.1 |
| 100 s | 203.7 | 203.7 | 198.4 |

The extra digits serve the comparison; the rough inputs do not support them as predictions. The difference of 0.03 at 100 µs is the first correction: with $\langle\tanh y/y^3\rangle=1.037$ it lowers $B$ by 0.003. The sharp cut is low by $9.17\gamma_E=5.3$ nJ/(g K), which is 7% of the direct value at 100 µs and 2.6% at 100 s. At 1 s the temperature exponent of the tunnelling part is $1+3/17.60=1.17$; with the Debye phonons added it is 1.26.

The Debye phonons add 8.2 nJ/(g K). At 100 s, $\varepsilon=9.17/(203.7+8.2)=0.043$, so the pulse estimate is an excess of 0.31% over the total step value. Numerical Laplace inversion with the full response gives 0.33%. At 100 µs the two figures are 1.9% and 2.2%; the higher orders in $\varepsilon$ are larger there. These figures hold for a vanishing pulse and a uniform temperature. A pulse that leaves a rise of 1% of $T$ at 100 s gives $Q/\theta$ 0.94% above $S$ at the starting temperature, and 0.34% above $S$ at $T+\theta/2$. Heat diffusion also matters at short times. With the conductivity of 12 µW/(cm K) that resonant scattering gives for these parameters, a 1 mm plate heated on one face and read on the other shows an excess of 5.3% at 100 µs instead of 2.2%, while a 0.3 mm plate agrees with the uniform value.

## Relation to a real glass

At long times the result relies on the uniform distribution in $\ln\Delta_0$ continuing far below $kT$. At $E=2kT$, a system with $\tau=100$ s has $\Delta_0=E\sqrt{\tau_{\min}/t}=1.1$ neV, about four decades below $E$. If a real glass had a cutoff at $10^{-4}\times2kT=1.7$ neV, its specific heat would saturate at 188 nJ/(g K). The value at 100 s would then be at least 7% below the 204 nJ/(g K) of the uncut distribution. Two-phonon processes and interactions between systems are also left out, and their size is not estimated here.

The result belongs to cryogenic calorimetry, not to the operating temperature of a memory cell. For an assumed attempt frequency of $10^{12}$ s⁻¹, the level spacing within a well is about 4.1 meV. That is 480 times $kT$ at 0.1 K but well below $kT$ at room temperature, where two levels no longer suffice. Nor does the derivation identify these atomic tunnelling systems with the electronic gap states that govern conduction and trapping in chalcogenide films.
